# Closure of Linear-Pinning Conduction Offsets Around Three Solids: a numerical check

```python
"""
Result under test: for three solids A, B, C the linear-pinning offsets
  offset(i,j) = (chi_i - phi_i) - (chi_j - phi_j) + S_ij*(phi_i - phi_j)
sum around A->B->C->A to
  S_AB*(phi_A-phi_B) + S_BC*(phi_B-phi_C) + S_CA*(phi_C-phi_A),
zero for a common S but in general not for pair-dependent S.
chi: electron affinity; phi: depth of the charge neutrality level (CNL)
below vacuum; S: pinning factor; offset > 0: edge of j above edge of i.
Independent road: interface charge from Fermi occupation integrals,
neutrality and a Poisson integral, solved without the pinning formula.
Energies in eV, lengths in nm, state densities in 1/(eV nm^2).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, root
from scipy.special import expit

HARTREE = const.value("Hartree energy in eV")
BOHR = const.value("Bohr radius") * 1e9
K_B = const.k / const.e
CHARGE_FIELD = const.e / const.epsilon_0 * 1e9   # V nm
PAIRS = [("A", "B"), ("B", "C"), ("C", "A")]

# A: rough Ga2O3 values; B: wide-gap interlayer; C: high-k oxide
chi = {"A": 4.0, "B": 2.6, "C": 2.8}
phi = {"A": 4.6, "B": 5.6, "C": 5.0}
density = {"A": 2.0, "B": 0.5, "C": 1.5}
dipole_length, dipole_eps = 0.25, 3.0
film_thickness, film_eps = 2.0, 9.0
film_gap, film_mass = 8.8, 0.4


def poisson_step(distance, permittivity):
    """Potential step per unit sheet density of two smeared sheets."""
    width = 0.02
    x = np.linspace(-distance/2 - 0.3, distance/2 + 0.3, 6001)
    norm = width * np.sqrt(2*np.pi)
    left = np.exp(-(x + distance/2)**2 / (2*width**2)) / norm
    right = np.exp(-(x - distance/2)**2 / (2*width**2)) / norm
    field = cumulative_trapezoid(left - right, x, initial=0.0)
    return CHARGE_FIELD / permittivity * trapezoid(field, x)


STEP = poisson_step(dipole_length, dipole_eps)
ENERGY = np.linspace(-10.0, 1.0, 1101)


def extra_electrons(fermi, depth, dens, slope, temperature):
    """Occupation relative to neutrality, energies from local vacuum."""
    kt = K_B * temperature
    change = expit((fermi - ENERGY)/kt) - expit((-depth - ENERGY)/kt)
    states = dens * (1 + slope*(ENERGY + depth))
    return trapezoid(states * change, ENERGY)


def solved_offset(i, j, dens=density, depth=phi, slope=0.0,
                  temperature=300.0, bias=0.0):
    """Self-consistent offset; bias: imposed drop in the dipole layer."""
    def equations(unknown):
        fermi, drop = unknown
        n_i = extra_electrons(fermi, depth[i], dens[i], slope, temperature)
        n_j = extra_electrons(fermi + drop, depth[j], dens[j], slope,
                              temperature)
        return [n_i + n_j, drop - STEP*n_i - bias]
    mismatch = depth[i] - depth[j]
    start = [-(depth[i] + depth[j])/2 - mismatch/4, mismatch/2]
    answer = root(equations, start, tol=1e-12)
    assert np.max(np.abs(equations(answer.x))) < 1e-9
    return chi[i] - chi[j] - answer.x[1]


def solved_loop(**options):
    return sum(solved_offset(i, j, **options) for i, j in PAIRS)


def pinning_factor(i, j, dens=density):
    """Derived formula, evaluated in atomic units."""
    series = dens[i]*dens[j] / (dens[i] + dens[j])
    series_au = series * HARTREE * BOHR**2
    return 1/(1 + 4*np.pi*series_au*(dipole_length/BOHR)/dipole_eps)


def linear_offset(chi_i, chi_j, phi_i, phi_j, s):
    return (chi_i - phi_i) - (chi_j - phi_j) + s*(phi_i - phi_j)


def closure_formula(s, depth):
    return sum(s[p]*(depth[p[0]] - depth[p[1]]) for p in PAIRS)


# Symbolic loop sum: affinities cancel; closure for all CNLs needs equal S
ca, cb, cc, pa, pb, pc = sp.symbols("ca cb cc pa pb pc")
s1, s2, s3, x, y = sp.symbols("s1 s2 s3 x y")
loop = sp.expand(linear_offset(ca, cb, pa, pb, s1)
                 + linear_offset(cb, cc, pb, pc, s2)
                 + linear_offset(cc, ca, pc, pa, s3))
assert not loop.free_symbols & {ca, cb, cc}
assert sp.expand(loop.subs({s2: s1, s3: s1})) == 0
reduced = sp.expand(loop.subs({pa: pc + x + y, pb: pc + y}))
assert sp.expand(reduced - (s1 - s3)*x - (s2 - s3)*y) == 0
conditions = [reduced.coeff(x), reduced.coeff(y)]
assert sp.solve(conditions, [s1, s2], dict=True) == [{s1: s3, s2: s3}]

# Self-consistent interfaces against the derived offsets and loop sum
S = {p: pinning_factor(*p) for p in PAIRS}
offsets = {p: solved_offset(*p) for p in PAIRS}
for i, j in PAIRS:
    derived = linear_offset(chi[i], chi[j], phi[i], phi[j], S[i, j])
    assert abs(offsets[i, j] - derived) < 1e-7
    assert abs(offsets[i, j] + solved_offset(j, i)) < 1e-8
closure = sum(offsets.values())
assert abs(closure - closure_formula(S, phi)) < 1e-7
assert abs(closure) > 0.01
assert abs(solved_loop(temperature=500.0) - closure) < 1e-7

# Equal state densities give a common pinning factor and closure
equal = {"A": 1.0, "B": 1.0, "C": 1.0}
common_offsets = {p: solved_offset(*p, dens=equal) for p in PAIRS}
common_closure = sum(common_offsets.values())
assert abs(common_closure) < 1e-8

# Bound, and survival of the error for random pair-dependent factors
rng = np.random.default_rng(4)
for _ in range(2000):
    c, p, s = rng.uniform(2, 4, 3), rng.uniform(4, 6, 3), rng.random(3)
    total = sum(linear_offset(c[k], c[(k+1) % 3], p[k], p[(k+1) % 3], s[k])
                for k in range(3))
    assert 1e-10 < abs(total) <= np.ptp(s)*np.ptp(p) + 1e-12
p, s = np.array([5.0, 4.0, 3.0]), np.array([0.3, 0.3, 0.8])
total = sum(linear_offset(3, 3, p[k], p[(k+1) % 3], s[k]) for k in range(3))
assert abs(abs(total) - np.ptp(s)*np.ptp(p)) < 1e-12
bound = np.ptp(list(S.values())) * np.ptp(list(phi.values()))

# Accidental closure: vary the CNL of C in the self-consistent problem
closing_phi = brentq(lambda v: solved_loop(depth={**phi, "C": v}), 4.3, 5.3)
s_ab, s_bc, s_ca = (S[p] for p in PAIRS)
closing_formula = ((phi["A"]*(s_ca - s_ab) + phi["B"]*(s_ab - s_bc))
                   / (s_ca - s_bc))
assert abs(closing_phi - closing_formula) < 1e-6

# Rule in which the wider-gap solid sets S, from optical permittivities
eps_optical = {"B": 3.0, "C": 4.0}
S_rule = {k: 1/(1 + 0.1*(v - 1)**2) for k, v in eps_optical.items()}
chosen = {("A", "B"): "B", ("B", "C"): "B", ("C", "A"): "C"}
rule_closure = sum(linear_offset(chi[i], chi[j], phi[i], phi[j],
                                 S_rule[chosen[i, j]]) for i, j in PAIRS)
rule_formula = (S_rule["B"] - S_rule["C"]) * (phi["A"] - phi["C"])
assert abs(rule_closure - rule_formula) < 1e-12

# Neglected effect: fixed charge at the far side of the interlayer
# (film drop with all countercharge at the near side, no screening)
fixed_charge = 0.01                              # 1/nm^2
fixed_shift = fixed_charge * poisson_step(film_thickness, film_eps)
sheet_formula = CHARGE_FIELD*fixed_charge*film_thickness/film_eps
assert abs(fixed_shift - sheet_formula) < 1e-7

# Neglected effect: applied field reaching into the dipole layers
film_field = 0.1                                 # V/nm
bias = film_field * film_eps/dipole_eps * dipole_length
biased = (solved_offset("A", "B", bias=bias)
          + solved_offset("B", "C", bias=bias)
          + solved_offset("C", "A", bias=-bias))
field_shift = biased - closure
assert abs(field_shift + (s_ab + s_bc - s_ca)*bias) < 1e-7

# Neglected effect: state density varying with energy
slope = 0.3                                      # 1/eV
sloped_up = solved_loop(slope=slope)
sloped_down = solved_loop(slope=-slope)
sloped_equal = solved_loop(dens=equal, slope=slope)
assert abs(sloped_equal) > 1e-5

# Neglected effect: uncertainty of a neutrality level
cnl_error = 0.2
cnl_shift = solved_loop(depth={**phi, "C": phi["C"] + cnl_error}) - closure
assert abs(cnl_shift - (s_ca - s_bc)*cnl_error) < 1e-7

# Neglected effect: evanescent states crossing the interlayer (two bands)
gap_au = film_gap/HARTREE
depth_au = (phi["B"] - chi["B"])/HARTREE
kappa = np.sqrt(2*film_mass*depth_au*(1 - depth_au/gap_au))
coupling = np.sqrt(gap_au/(2*film_mass))
two_band = np.array([[gap_au, 1j*coupling*kappa],
                     [1j*coupling*kappa, 0]])
levels = np.linalg.eigvals(two_band)
assert np.min(np.abs(levels - (gap_au - depth_au))) < 1e-10
tail = np.exp(-2*kappa*film_thickness/BOHR)
assert tail < 1e-3

print("A = Ga2O3 (rough), B = wide-gap interlayer, C = high-k oxide")
for k in "ABC":
    print(f"{k}: electron affinity {chi[k]:.1f} eV, CNL depth {phi[k]:.1f} eV")
    print(f"{k}: interface state density {density[k]:.1f} x 1e14 /(eV cm2)")
print(f"Dipole length: {dipole_length*10:.1f} angstrom")
print(f"Dipole-layer relative permittivity: {dipole_eps:.1f}")
print(f"Interlayer thickness: {film_thickness:.1f} nm")
print(f"Interlayer relative permittivity: {film_eps:.1f}")
for i, j in PAIRS:
    print(f"{i}->{j}: pinning factor {S[i, j]:.4f} (dimensionless)")
    print(f"{i}->{j}: conduction offset {offsets[i, j]:.4f} eV")
through = offsets["A", "B"] + offsets["B", "C"]
print(f"A to C through B, film held flat by a bias: {through:.4f} eV")
print(f"A to C in direct contact: {-offsets['C', 'A']:.4f} eV")
print(f"Closure error: {closure:.4f} eV = {closure/HARTREE:.6f} hartree")
print(f"Upper bound on its magnitude: {bound:.4f} eV")
print(f"CNL depth of C giving accidental closure: {closing_phi:.4f} eV")
print(f"Equal state densities: {equal['A']:.1f} x 1e14 /(eV cm2)")
print(f"Common pinning factor: {pinning_factor('A', 'B', equal):.4f}")
for i, j in PAIRS:
    print(f"Common S, {i}->{j}: offset {common_offsets[i, j]:.4f} eV")
print(f"Common S, closure error magnitude: {abs(common_closure):.6f} eV")
for k in "BC":
    print(f"Wider-gap rule, {k}: optical permittivity {eps_optical[k]:.1f}, "
          f"S {S_rule[k]:.4f}")
print(f"Wider-gap rule, closure error: {rule_closure:.4f} eV")
print(f"Fixed charge: {fixed_charge*1e14:.1e} /cm2")
print(f"Unscreened fixed-charge drop across film: {fixed_shift:.4f} eV")
print(f"Applied interlayer field: {film_field*10:.1f} MV/cm")
print(f"Drop imposed in each dipole layer: {bias:.4f} eV")
print(f"Change of closure error by field: {field_shift:.4f} eV")
print(f"Relative slope of state density: {slope:.1f} /eV")
print(f"Closure error, positive slope: {sloped_up:.4f} eV")
print(f"Closure error, negative slope: {sloped_down:.4f} eV")
print(f"Equal densities with slope, closure error: {sloped_equal:.6f} eV")
print(f"CNL depth of C raised by: {cnl_error:.1f} eV")
print(f"Resulting change of closure error: {cnl_shift:.4f} eV")
print(f"Interlayer gap {film_gap:.1f} eV, mass {film_mass:.1f} electron masses")
print(f"Evanescent density surviving the interlayer: {tail:.1e}")
print("PASS")
```

Output:

```
A = Ga2O3 (rough), B = wide-gap interlayer, C = high-k oxide
A: electron affinity 4.0 eV, CNL depth 4.6 eV
A: interface state density 2.0 x 1e14 /(eV cm2)
B: electron affinity 2.6 eV, CNL depth 5.6 eV
B: interface state density 0.5 x 1e14 /(eV cm2)
C: electron affinity 2.8 eV, CNL depth 5.0 eV
C: interface state density 1.5 x 1e14 /(eV cm2)
Dipole length: 2.5 angstrom
Dipole-layer relative permittivity: 3.0
Interlayer thickness: 2.0 nm
Interlayer relative permittivity: 9.0
A->B: pinning factor 0.6238 (dimensionless)
A->B: conduction offset 1.7762 eV
B->C: pinning factor 0.6388 (dimensionless)
B->C: conduction offset -0.4167 eV
C->A: pinning factor 0.4362 (dimensionless)
C->A: conduction offset -1.4255 eV
A to C through B, film held flat by a bias: 1.3595 eV
A to C in direct contact: 1.4255 eV
Closure error: -0.0660 eV = -0.002426 hartree
Upper bound on its magnitude: 0.2026 eV
CNL depth of C giving accidental closure: 4.6741 eV
Equal state densities: 1.0 x 1e14 /(eV cm2)
Common pinning factor: 0.5701
Common S, A->B: offset 1.8299 eV
Common S, B->C: offset -0.4579 eV
Common S, C->A: offset -1.3719 eV
Common S, closure error magnitude: 0.000000 eV
Wider-gap rule, B: optical permittivity 3.0, S 0.7143
Wider-gap rule, C: optical permittivity 4.0, S 0.5263
Wider-gap rule, closure error: -0.0752 eV
Fixed charge: 1.0e+12 /cm2
Unscreened fixed-charge drop across film: 0.0402 eV
Applied interlayer field: 1.0 MV/cm
Drop imposed in each dipole layer: 0.0750 eV
Change of closure error by field: -0.0620 eV
Relative slope of state density: 0.3 /eV
Closure error, positive slope: -0.0580 eV
Closure error, negative slope: -0.0759 eV
Equal densities with slope, closure error: -0.000651 eV
CNL depth of C raised by: 0.2 eV
Resulting change of closure error: -0.0405 eV
Interlayer gap 8.8 eV, mass 0.4 electron masses
Evanescent density surviving the interlayer: 1.2e-08
PASS
```
